# Combined Phonon and Impurity Mobility: the Debye–Conwell Formula and Matthiessen's Estimate

Let electrons of charge $-e$ occupy an isotropic parabolic band, $E=\hbar^2k^2/2m$, at temperature $T$, with a density $n$ low enough for the equilibrium occupation to be $f_0\propto e^{-E/k_BT}$. Write $x=E/k_BT$ for the reduced energy, $\varepsilon$ for the permittivity, and $N_I$ for the density of singly charged ions. The mobility $\mu$ is the drift speed divided by the field $F$, in the limit of small $F$. The mobilities $\mu_L$ and $\mu_I$ are those that acoustic phonons alone and ions alone would give. SI units are used in the derivation and cm²/Vs for numerical mobilities. The sine and cosine integrals are

$$\mathrm{Si}(X)=\int_0^X\frac{\sin t}{t}\,dt,\qquad \mathrm{Ci}(X)=-\int_X^\infty\frac{\cos t}{t}\,dt .$$

Both scattering processes are treated as elastic: the direction of $\mathbf k$ changes and its length does not. The field adds to $f_0$ a small part $f_1$ equal to $k_z$ times a function of energy. If $W$ is the transition rate, collisions change $f_1$ at the rate $\sum_{\mathbf k'}W(\mathbf k,\mathbf k')[f_1(\mathbf k')-f_1(\mathbf k)]$. Averaging $k'_z$ over azimuth around $\mathbf k$ leaves $k_z\cos\theta$, where $\theta$ is the scattering angle. The collision term is therefore $-f_1/\tau$, with

$$\frac1\tau=\sum_{\mathbf k'}W(\mathbf k,\mathbf k')(1-\cos\theta).$$

A field $F$ along $z$ exerts the force $-eF$. To first order in $F$ the steady Boltzmann equation is $-(eF/\hbar)\,\partial f_0/\partial k_z=-f_1/\tau$. Since $\partial f_0/\partial k_z=-\hbar v_zf_0/k_BT$,

$$f_1=-\frac{eF\tau v_z}{k_BT}f_0 .$$

The mean velocity is the average of $v_z$ over $f_1$. By isotropy $v_z^2$ may be replaced by $v^2/3=2xk_BT/3m$, and the density of states supplies a factor $\sqrt x$. The drift is opposite to the field, as it should be for electrons, and its magnitude gives

$$\mu=\frac{e}{m}\,\frac23\,\frac{\int_0^\infty\tau x^{3/2}e^{-x}dx}{\int_0^\infty x^{1/2}e^{-x}dx}=\frac em\langle\tau\rangle,\qquad
\langle\tau\rangle=\frac{4}{3\sqrt\pi}\int_0^\infty\tau\,x^{3/2}e^{-x}dx,$$

because the denominator is $\sqrt\pi/2$. The weight is normalised, $\langle1\rangle=1$, since $\Gamma(5/2)=3\sqrt\pi/4$.

For phonons, let a dilation shift the band edge by $\Xi$ times the relative volume change, in a medium of mass density $\rho$, volume $V$ and longitudinal sound speed $v_s$. Absorbing a phonon of wavevector $q$ and frequency $\omega=v_sq$ has the squared matrix element $\Xi^2q^2\hbar N_q/(2\rho V\omega)$; emission has $N_q+1$ in place of $N_q$. When $\hbar\omega\ll k_BT$, both occupations are close to $k_BT/\hbar\omega$, and the two processes together give

$$|M|^2=\frac{\Xi^2k_BT}{\rho v_s^2V}.$$

This doesn't depend on angle, so the $\cos\theta$ term averages to zero. Spin is conserved, so the density of final states is $V(2m)^{3/2}\sqrt E/(4\pi^2\hbar^3)$. The golden rule then yields

$$\frac1{\tau_L}=\frac{2\pi}{\hbar}\,\frac{\Xi^2k_BT}{\rho v_s^2}\,\frac{(2m)^{3/2}\sqrt E}{4\pi^2\hbar^3}
=\frac{\sqrt2\,m^{3/2}\Xi^2k_BT\sqrt E}{\pi\hbar^4\rho v_s^2}.$$

Thus $\tau_L=a\,x^{-1/2}$, where $a$ is its value at $x=1$. Faster electrons find more final states and are scattered sooner. Since $\int_0^\infty xe^{-x}dx=1$,

$$\mu_L=\frac{4ea}{3\sqrt\pi\,m}=\frac{2\sqrt{2\pi}\,e\hbar^4\rho v_s^2}{3m^{5/2}(k_BT)^{3/2}\Xi^2}.$$

For ions, a weak potential $\phi$ changes the electron density by $ne\phi/k_BT$. Poisson's equation then makes the potential of each ion decay as $e^{-r/L}/r$, with $L^2=\varepsilon k_BT/(e^2n)$. In the Born approximation the matrix element has magnitude $e^2/[V\varepsilon(q^2+L^{-2})]$, where $q^2=2k^2(1-\cos\theta)$. The $N_IV$ ions are taken to scatter independently. With $y=1-\cos\theta$ and the same density of states,

$$\frac1{\tau_I}=N_I\frac{2\pi}{\hbar}\,\frac{(2m)^{3/2}\sqrt E}{4\pi^2\hbar^3}\,\frac{e^4}{2\varepsilon^2}\int_0^2\frac{y\,dy}{(2k^2y+L^{-2})^2}.$$

Substitute $w=1+2k^2L^2y$ and set $\beta^2=4k^2L^2=8mEL^2/\hbar^2$. The integral becomes

$$\frac1{4k^4}\int_1^{1+\beta^2}\frac{w-1}{w^2}\,dw=\frac{\Lambda}{4k^4},\qquad
\Lambda=\ln(1+\beta^2)-\frac{\beta^2}{1+\beta^2}.$$

Inserting $k^4=4m^2E^2/\hbar^4$ cancels every $\hbar$ outside $\Lambda$:

$$\frac1{\tau_I}=\frac{N_Ie^4\Lambda}{16\pi\sqrt{2m}\,\varepsilon^2E^{3/2}}.$$

Fast electrons are deflected less by a charge, so for $\beta^2\gg1$ this rate falls with energy while the phonon rate rises.

The Coulomb logarithm $\Lambda$ depends on energy, but for $\beta^2\gg1$ it does so slowly compared with $E^{3/2}$. Freezing it means replacing it by its value at one energy. With ions alone and $\Lambda$ constant, the integrand of $\langle\tau_I\rangle$ is proportional to $x^3e^{-x}$, which peaks at $x=3$. That is the energy chosen. Then $\tau_I=b\,x^{3/2}$, and $\int_0^\infty x^3e^{-x}dx=6$ gives

$$\mu_I=6\,\frac{4eb}{3\sqrt\pi\,m}=\frac{128\sqrt{2\pi}\,\varepsilon^2(k_BT)^{3/2}}{e^3\sqrt m\,N_I\Lambda(x{=}3)}.$$

When both mechanisms act independently, their rates add at each energy:

$$\frac1\tau=\frac{x^{1/2}}a+\frac{x^{-3/2}}b=\frac{x^2+a/b}{a\,x^{3/2}}.$$

The expressions for $\mu_L$ and $\mu_I$ give $a/b=6\mu_L/\mu_I$. Call this ratio $X^2$. At $x=X$ the two rates are equal; ions dominate below that energy and phonons above it. Averaging $\tau=ax^{3/2}/(x^2+X^2)$ and dividing by $\mu_L$,

$$\frac{\mu}{\mu_L}=\int_0^\infty\frac{x^3e^{-x}}{x^2+X^2}\,dx .$$

Write $x^3=x(x^2+X^2)-X^2x$. The first term integrates to one, so

$$\frac\mu{\mu_L}=1-X^2g(X),\qquad g(X)=\int_0^\infty\frac{x\,e^{-x}}{x^2+X^2}\,dx .$$

To evaluate $g$, start from an elementary integral over a finite range:

$$\int_0^Se^{-xs}\cos(Xs)\,ds=\frac{x}{x^2+X^2}+\frac{e^{-xS}[X\sin(XS)-x\cos(XS)]}{x^2+X^2}.$$

The bracket is at most $\sqrt{x^2+X^2}$ in magnitude, so the last term is at most $e^{-xS}/X$. Multiplied by $e^{-x}$ and integrated over $x$, it contributes no more than $1/[X(1+S)]$, which vanishes as $S\to\infty$. On the left the order of integration may be exchanged while $S$ is finite, and $\int_0^\infty e^{-x(1+s)}dx=1/(1+s)$. Hence, with $t=X(1+s)$,

$$g(X)=\int_0^\infty\frac{\cos(Xs)}{1+s}\,ds=\int_X^\infty\frac{\cos(t-X)}t\,dt .$$

Expand $\cos(t-X)=\cos t\cos X+\sin t\sin X$. The definition of Ci and $\int_0^\infty(\sin t/t)\,dt=\pi/2$ give

$$g(X)=-\mathrm{Ci}(X)\cos X+\left[\frac\pi2-\mathrm{Si}(X)\right]\sin X .$$

The combined mobility is therefore the Debye–Conwell formula,

$$\mu=\mu_L\left\{1+X^2\left[\mathrm{Ci}(X)\cos X+\left(\mathrm{Si}(X)-\frac\pi2\right)\sin X\right]\right\},\qquad X^2=\frac{6\mu_L}{\mu_I}.$$

Matthiessen's estimate instead adds the reciprocals of the separate mobilities:

$$\mu_M=\frac{\mu_L\mu_I}{\mu_L+\mu_I}=\frac{\mu_L}{1+X^2/6}.$$

To compare the two, take any positive $A$, $B$ and any real $s$. Completing the square gives

$$s^2A+(1-s)^2B=\frac{AB}{A+B}+\frac{[s(A+B)-B]^2}{A+B}.$$

Put $A=\tau_L$ and $B=\tau_I$, so that $AB/(A+B)=\tau$. Use at all energies the same number $s=\langle\tau_I\rangle/(\langle\tau_L\rangle+\langle\tau_I\rangle)$. With this $s$, the average of the left side is $\langle\tau_L\rangle\langle\tau_I\rangle/(\langle\tau_L\rangle+\langle\tau_I\rangle)$. It follows that

$$\langle\tau\rangle=\frac{\langle\tau_L\rangle\langle\tau_I\rangle}{\langle\tau_L\rangle+\langle\tau_I\rangle}
-\left\langle\frac{[s(\tau_L+\tau_I)-\tau_I]^2}{\tau_L+\tau_I}\right\rangle .$$

Multiplication by $e/m$ turns the first term into $\mu_M$. The subtracted average cannot be negative, and it vanishes only if $\tau_L/\tau_I$ is the same at all energies. Here $\tau_I/\tau_L=(b/a)x^2$ varies, so $\mu<\mu_M$ whenever both mechanisms are present with finite strength. The argument uses no particular power of energy. It therefore also holds with the energy-dependent $\Lambda$, provided that $\mu_I$ is computed with that same $\Lambda$.

The physical reason is that the two mechanisms obstruct different electrons. With phonons alone, slow electrons have the longest relaxation times; with ions alone, fast ones do. Acting together, each mechanism shortens the times that the other had left long.

When ions are few, $X\ll1$. Then $\mathrm{Ci}(X)\approx\gamma+\ln X$, with $\gamma$ Euler's constant, while $\sin X\approx X$ and $\mathrm{Si}(X)\approx X$. Through order $X^3$,

$$\frac{\mu}{\mu_L}\approx1+X^2\left(\ln X+\gamma-\frac{\pi X}2\right),\qquad \frac{\mu_M}{\mu_L}\approx1-\frac{X^2}6 .$$

The logarithm comes from the range $X\ll x\ll1$, where the integrand of $g$ is nearly $1/x$ and equal ratios of energy contribute equally to the loss. At $\mu_L/\mu_I=0.01$ the full formula gives a loss of 6.85% relative to $\mu_L$, against 0.99% from Matthiessen's rule. This limit is also where freezing needs care. Since $d\Lambda/d\beta^2=\beta^2/(1+\beta^2)^2>0$, the value frozen at $x=3$ exaggerates the scattering of the slow electrons that produce the logarithm.

When ions dominate, $X\gg1$, and $1/(x^2+X^2)$ can be expanded as $X^{-2}-x^2X^{-4}+\dots$. The integrals $\int_0^\infty x^3e^{-x}dx=6$ and $\int_0^\infty x^5e^{-x}dx=120$ give

$$\mu\approx\mu_L\left(\frac6{X^2}-\frac{120}{X^4}\right)=\mu_I\left(1-\frac{20}{X^2}\right)=\mu_I\left(1-\frac{10}{3}\frac{\mu_I}{\mu_L}\right).$$

Matthiessen's rule has $1$ in place of $10/3$ to this order. Weak phonon scattering thus costs over three times what the rule allows, because phonons act most strongly on the fast electrons that carry most of the ion-limited current.

In both limits $\mu/\mu_M$ tends to one. A numerical minimisation over $0.1<X<20$ puts its lowest value at 0.702, for $X=2.145$, or $\mu_L/\mu_I=0.77$. The greatest shortfall is thus about 30% of Matthiessen's value, when the two separate mobilities are comparable.

For an example, take a model band with round parameters: $T=100$ K, $m=0.30$ electron masses, relative permittivity 11.7, $\Xi=9$ eV, $\rho=2.3$ g/cm³ and $v_s=9\times10^5$ cm/s. There are $10^{16}$ cm⁻³ ionised donors and as many electrons, with no compensating acceptors. The Debye length is 23.6 nm, and $\beta^2=453.7$ at $x=3$. Hence

$$\Lambda=\ln(454.7)-\frac{453.7}{454.7}=5.12 .$$

The separate mobilities are $\mu_L=14810$ and $\mu_I=16040$ cm²/Vs, so $X^2=6(14810/16040)=5.54$ and $X=2.354$. With $\mathrm{Ci}(X)=0.3313$, $\mathrm{Si}(X)=1.739$, $\cos X=-0.706$ and $\sin X=0.709$,

$$\frac\mu{\mu_L}\approx1+5.54\,[0.3313(-0.706)+(1.739-1.571)(0.709)]\approx0.364 .$$

With unrounded inputs the ratio is 0.3658 and $\mu=5420$ cm²/Vs. Matthiessen's estimate is $14810\times16040/30850=7700$ cm²/Vs, so the combined mobility lies 30% below it. The example sits close to the worst case.

The cost of freezing can be read from the same case. Setting the derivative of the combined integrand to zero gives

$$x=3-\frac{2x^2}{x^2+X^2},$$

so its peak lies between $x=1$ and $x=3$; here it is at 2.1. There $\Lambda$ is 4.77, below its frozen value of 5.12, and it falls further to 4.03 at $x=1$. Keeping the energy dependence raises the combined mobility to 5660 cm²/Vs, so the frozen result is 4% too low relative to it. For ions alone the change has the opposite sign, from 16040 to 15730 cm²/Vs. This is consistent with the mean of $x$ over the weight $x^3e^{-x}$ being $24/6=4$, above the freezing point. Matthiessen's estimate becomes 7630 cm²/Vs, and the shortfall shrinks from 30% to 26%. Freezing therefore exaggerates the failure of the rule here, but does not create it.

With temperature and band parameters fixed, and the electron density kept equal to the ion density, doping changes the balance as follows (mobilities in cm²/Vs).

| $N_I$ (cm⁻³) | $X$ | $\mu$ | $\mu_M$ | $\mu$, $\Lambda$ not frozen |
|---|---|---|---|---|
| $10^{15}$ | 0.90 | 10220 | 13070 | 10500 |
| $10^{16}$ | 2.35 | 5420 | 7700 | 5660 |
| $10^{17}$ | 5.56 | 1940 | 2410 | 2030 |

The shortfall relative to $\mu_M$ is about 22%, 30% and 19% in turn. It is largest in the middle row, where $X$ is nearest 2.145.

A more serious approximation than freezing is the Born cross-section. With $a_B=4\pi\varepsilon\hbar^2/(me^2)=2.06$ nm, its expansion parameter $1/(ka_B)$ is 1.07 at $x=3$, which is not small. Solving the scattering problem for the attractive screened ion by partial waves gives 0.695 of the Born rate at $x=1$ and 0.844 at $x=3$. Using these corrected rates raises the combined mobility by 12% relative to the Born result with unfrozen $\Lambda$. The same partial-wave calculation was tested on an ion potential reduced to 1% of its strength, averaged over attraction and repulsion. It agreed with the Born rate to within 1% at six energies from $x=0.5$ to $x=8$.

Electron–electron collisions conserve total momentum but redistribute it among energies. If they are much faster than all other scattering, they impose a drifted Maxwellian, $f_1=(mv_dv_z/k_BT)f_0$, with drift velocity $v_d$. Balancing the force $eF$ against the momentum lost per electron gives $eF=m|v_d|\langle1/\tau\rangle$, with the same weight as before. Since $\Gamma(3)=2$ and $\Gamma(1)=1$,

$$\left\langle\frac1\tau\right\rangle=\frac1{\Gamma(5/2)}\left[\frac{2}{a}+\frac1b\right]=\frac{2+X^2}{a\,\Gamma(5/2)},\qquad
\mu_{ee}=\mu_L\frac{\Gamma(5/2)^2}{2+X^2}.$$

The second result uses $\mu_L=ea/[m\Gamma(5/2)]$. With $\Lambda$ frozen at $x=3$, $\mu_{ee}=3470$ cm²/Vs, 36% below the Debye–Conwell value. Much of that gap comes from the freezing: the ion rate is now averaged with weight $e^{-x}$, which favours slow electrons, and for them the frozen $\Lambda$ is too large. With the energy-dependent $\Lambda$ the limit is about 4520 cm²/Vs, 20% below the corresponding 5660 cm²/Vs. Both figures describe the fast-collision limit and do not estimate the actual reduction at this density. In that limit the reciprocal mobilities do add, provided that each separate mobility is also taken in the limit, because the shape of $f_1$ no longer depends on the scattering mechanism.

These parameters lie in the rough regime of lightly doped n-type silicon at 100 K, where the phonon-limited mobility is of order $10^4$ cm²/Vs, but the result is not a calculation of silicon. Silicon has six equivalent valleys with mass ratios of roughly 0.19 across and 0.92 along the axis. Using these in the effective masses, with isotropic relaxation times and $\Lambda$ held fixed, raises the mobility by 11%. With a donor binding energy of roughly 45 meV, and only the spin-degenerate ground state counted, $7.8\times10^{15}$ cm⁻³ donors are neutral beside the $10^{16}$ cm⁻³ ionised ones. Silicon donors also have bound states little more than 10 meV above the ground state. These hold further electrons at 100 K, so the count is an underestimate. For the density counted, an energy-independent neutral-donor rate $20a_B\hbar N_n/m$, with $N_n$ the neutral density, lowers the mobility by 11%. This rate is a low-energy form, meant for small $ka_B$, whereas $ka_B=0.93$ at $x=3$, so the figure is only rough. Intervalley phonons of 60 meV, with a rough coupling of $10^9$ eV/cm to one final valley, lower the mobility by 1.4%. Intervalley phonons of lower energy, which are more numerous at 100 K, are not included. Each change is relative to the frozen-logarithm result and taken separately; they need not add. They apply to $10^{16}$ ionised donors per cm³ only. At a fixed binding energy the neutral density grows as the square of the ionised density, so in the last row of the table it would be $7.8\times10^{17}$ cm⁻³, and neutral donors would then limit the mobility more than phonons and ions together. That row describes the two-mechanism model, not doped silicon at 100 K. Warming increases the number of 60 meV phonons, so their small effect at 100 K cannot be carried over to room temperature. A transistor inversion layer breaks a more basic assumption: its carriers move in two dimensions, with a different density of states and different screening, and the powers of $x$ used here no longer apply.

Two further assumptions, a non-degenerate electron gas and elastic phonon scattering, hold well in the example. The electron density is 0.013 of the effective density of states of the single model band, or 0.0021 of that of six such valleys, so degeneracy is slight. At $x=2$ the momentum-loss rate with finite phonon energies is 0.97 of the elastic equipartition rate. The screening model is less secure: a sphere of radius $L$ holds on average only $4\pi L^3n/3=0.55$ electrons, too few for a smooth screening cloud, so linear Debye screening is a rough description here. The drift speed would equal the sound speed at $v_s/\mu=166$ V/cm, so the low-field result calls for fields well below that. The numerical output lists most of the values behind these estimates.

## Computed values

```
temperature: 100 K
effective mass / electron mass: 0.3
relative permittivity: 11.7
deformation potential: 9 eV
mass density: 2.3 g/cm3
sound speed: 9e+05 cm/s
ionised donors = electrons: 1e+16 cm^-3
thermal energy kT: 8.617 meV
Debye length: 23.6 nm
beta^2 at x=3: 453.7
Lambda at x=3: 5.122
Lambda at x=1: 4.032
phonon-only mobility: 1.481e+04 cm2/Vs
impurity-only mobility, frozen log: 1.604e+04 cm2/Vs
X: 2.354
Ci(X): 0.3313
Si(X): 1.739
mu/mu_L: 0.3658
combined mobility: 5418 cm2/Vs
Matthiessen mobility: 7702 cm2/Vs
combined relative to Matthiessen: -29.6 %
lowest mu/mu_Matthiessen over all X: 0.7024
X at that lowest ratio: 2.145
mu_L/mu_I at that lowest ratio: 0.7665
loss at mu_L/mu_I=0.01, formula: 6.85 %
loss at mu_L/mu_I=0.01, Matthiessen: 0.99 %
peak of combined integrand, x: 2.11
impurity-only mobility, running log: 1.573e+04 cm2/Vs
combined mobility, running log: 5661 cm2/Vs
Matthiessen mobility, running log: 7630 cm2/Vs
N=1e+15 cm^-3: X=0.896, mu=10216, Matthiessen=13066, running log=10502 cm2/Vs
N=1e+16 cm^-3: X=2.354, mu=5418, Matthiessen=7702, running log=5661 cm2/Vs
N=1e+17 cm^-3: X=5.561, mu=1943, Matthiessen=2407, running log=2034 cm2/Vs
effective Bohr radius: 2.064 nm
Born parameter 1/(k a_B) at x=3: 1.07
partial-wave/Born rate at x=1: 0.695
partial-wave/Born rate at x=3: 0.844
mobility change, partial waves: 12 %
mobility, fast electron-electron limit: 3471 cm2/Vs
change in that limit: -35.9 %
intervalley coupling (rough): 1e+09 eV/cm
intervalley phonon energy (rough): 60 meV
mobility change, intervalley: -1.4 %
donor binding energy (rough): 45 meV
neutral donors present: 7.78e+15 cm^-3
mobility change, neutral donors: -11 %
rough transverse, longitudinal mass ratios: 0.19, 0.92
mobility change, anisotropic mass: 11 %
inelastic/elastic phonon rate at x=2: 0.9745
electron density / band density N_c: 0.0021
field where drift = sound speed: 166 V/cm
```
